# Hydrogenic Mean Inverse Radius and Kinetic Energy from the Spectrum: verification in Python

```python
"""
Result under test: for H = p^2/(2m) - Z/r (Hartree atomic units) with levels
E_n = -m Z^2/(2 n^2), derivatives of the energy give
    <1/r> = -dE/dZ   = m Z/n^2
    <T>   = -m dE/dm = m Z^2/(2 n^2)
Z: nuclear charge, m: mass of the moving particle in electron masses,
n, l: principal and angular momentum quantum numbers, T: kinetic energy.
Independent road: diagonalization of the radial Hamiltonian in a Laguerre
basis, and symbolic integration over explicit wave functions.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

NODES, WEIGHTS = roots_laguerre(50)


def radial_matrices(l, beta, size=30):
    """Matrices of T (for unit mass), 1/r and r; functions decay as exp(-beta r)."""
    x, w = NODES, WEIGHTS
    value, slope = [], []
    for k in range(size):
        norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 3)))
        lag = eval_genlaguerre(k, 2 * l + 2, x)
        dlag = -eval_genlaguerre(k - 1, 2 * l + 3, x) if k > 0 else 0 * x
        poly = norm * x**(l + 1) * lag
        dpoly = norm * ((l + 1) * x**l * lag + x**(l + 1) * dlag)
        value.append(poly)
        slope.append(dpoly - poly / 2)
    value, slope = np.array(value), np.array(slope)
    overlap = (value * w) @ value.T
    assert np.allclose(overlap, np.eye(size), atol=1e-9)
    scale = 2 * beta
    kinetic = 0.5 * scale**2 * ((slope * w) @ slope.T
                                + l * (l + 1) * (value * w / x**2) @ value.T)
    inverse_r = scale * (value * w / x) @ value.T
    radius = (value * w * x) @ value.T / scale
    return kinetic, inverse_r, radius


def solve(matrices, n, l, Z, m):
    """Energy, <1/r>, <T>, <r> of the state (n, l) by diagonalization."""
    kinetic, inverse_r, radius = matrices
    energies, vectors = eigh(kinetic / m - Z * inverse_r)
    c = vectors[:, n - l - 1]
    return np.array([energies[n - l - 1], c @ inverse_r @ c,
                     c @ kinetic @ c / m, c @ radius @ c])


# Spectrum, mean values and energy derivatives for many states
step = 0.01
worst_energy = worst_inverse = worst_kinetic = worst_derivative = 0.0
states_tested = 0
for Z, m in [(1.0, 1.0), (3.0, 1.0), (2.0, 1.5), (1.7, 0.6)]:
    for l in range(4):
        mats = radial_matrices(l, 0.5 * m * Z)
        for n in range(l + 1, 5):
            E, inv, kin, _ = solve(mats, n, l, Z, m)
            dE_dZ = (solve(mats, n, l, Z + step, m)[0]
                     - solve(mats, n, l, Z - step, m)[0]) / (2 * step)
            dE_dm = (solve(mats, n, l, Z, m + step)[0]
                     - solve(mats, n, l, Z, m - step)[0]) / (2 * step)
            worst_energy = max(worst_energy, abs(E + m * Z**2 / (2 * n**2)))
            worst_inverse = max(worst_inverse, abs(inv - m * Z / n**2))
            worst_kinetic = max(worst_kinetic, abs(kin - m * Z**2 / (2 * n**2)))
            worst_derivative = max(worst_derivative, abs(dE_dZ + inv),
                                   abs(m * dE_dm + kin))
            states_tested += 1
assert worst_energy < 1e-7
assert worst_inverse < 1e-7
assert worst_kinetic < 1e-7
assert worst_derivative < 1e-6   # rounding is amplified by division by the step

# Worked example: Li2+, level n = 2
Z, m, n = 3.0, 1.0, 2
mats_s = radial_matrices(0, 0.5 * m * Z)
mats_p = radial_matrices(1, 0.5 * m * Z)
state_s = solve(mats_s, n, 0, Z, m)
state_p = solve(mats_p, n, 1, Z, m)
E, inv, kin, _ = state_s
assert np.allclose(state_s[:3], state_p[:3], atol=1e-7)
assert abs(state_s[3] - state_p[3]) > 0.1      # <r> does depend on l
assert abs(kin - Z * inv - E) < 1e-8
assert abs(2 * kin - Z * inv) < 1e-7

# Response of the state to Z: its two contributions cancel
upper = solve(mats_s, n, 0, Z + step, m)
lower = solve(mats_s, n, 0, Z - step, m)
slope_E, slope_inv, slope_kin, _ = (upper - lower) / (2 * step)
state_part_potential = -Z * slope_inv
assert abs(slope_kin - m * Z / n**2) < 1e-6
assert abs(slope_kin + state_part_potential) < 1e-6
assert abs(slope_E + inv) < 1e-6

# Finite change of the charge
delta = 0.1
true_change = solve(mats_s, n, 0, Z + delta, m)[0] - E
frozen_change = -delta * inv
remainder = true_change - frozen_change
assert abs(remainder + m * delta**2 / (2 * n**2)) < 1e-7

# Superpositions, integrated symbolically over explicit functions for Z = 3
r, c = sp.symbols("r c", positive=True)        # c is the cosine of the polar angle
q = sp.Integer(3)
psi_1s = sp.sqrt(q**3 / sp.pi) * sp.exp(-q * r)
norm_2 = sp.sqrt(q**3 / (8 * sp.pi))
psi_2s = norm_2 * (1 - q * r / 2) * sp.exp(-q * r / 2)
psi_2p = norm_2 * (q * r / 2) * c * sp.exp(-q * r / 2)


def space_integral(f):
    over_angle = sp.integrate(sp.expand(f * r**2), (c, -1, 1))
    return sp.simplify(2 * sp.pi * sp.integrate(sp.expand(over_angle), (r, 0, sp.oo)))


weight_s, weight_p = sp.Rational(9, 25), sp.Rational(16, 25)
hybrid = sp.sqrt(weight_s) * psi_2s + sp.sqrt(weight_p) * psi_2p
hybrid_norm = space_integral(hybrid**2)
hybrid_inverse = space_integral(hybrid**2 / r)
gradient_squared = (sp.diff(hybrid, r)**2
                    + (1 - c**2) * sp.diff(hybrid, c)**2 / r**2)
hybrid_kinetic = space_integral(gradient_squared / 2)
assert abs(float(hybrid_norm) - 1) < 1e-12
assert abs(float(hybrid_inverse) - inv) < 1e-7
assert abs(float(hybrid_kinetic) - kin) < 1e-7
cross_overlap = float(space_integral(psi_1s * psi_2s))
cross_inverse = float(space_integral(psi_1s * psi_2s / r))
assert abs(cross_overlap) < 1e-12
assert abs(cross_inverse) > 0.1                # 1s and 2s share l: cross element survives

# Nucleus of finite mass M: dE/dM yields only the nuclear kinetic energy
M = 9.0


def reduced(mass):
    return mass / (1 + mass)


_, _, kin_total, _ = solve(mats_s, n, 0, Z, reduced(M))
p_squared = 2 * reduced(M) * kin_total
kin_nucleus = p_squared / (2 * M)
from_nuclear_mass = -M * (solve(mats_s, n, 0, Z, reduced(M + step))[0]
                          - solve(mats_s, n, 0, Z, reduced(M - step))[0]) / (2 * step)
assert abs(from_nuclear_mass - kin_nucleus) < 1e-6
assert abs(kin_nucleus - kin_total / (1 + M)) < 1e-8

hartree_eV = physical_constants["Hartree energy in eV"][0]
bohr_pm = physical_constants["Bohr radius"][0] * 1e12

print("Tests over n = 1 to 4, all l, four pairs (Z, m)")
print(f"number of states tested: {states_tested}")
print(f"largest error of energy formula: {worst_energy:.1e} hartree")
print(f"largest error of <1/r> formula: {worst_inverse:.1e} 1/bohr")
print(f"largest error of <T> formula: {worst_kinetic:.1e} hartree")
print(f"largest mismatch, derivatives and means: {worst_derivative:.1e} a.u.")
print("Worked example: nonrelativistic model of Li2+, fixed point nucleus")
print(f"charge Z: {Z:.0f}, mass m: {m:.0f} electron mass, level n: {n}")
for name, values in (("2s", state_s), ("2p", state_p)):
    print(f"{name} energy: {values[0]:.6f} hartree")
    print(f"{name} <1/r>: {values[1]:.6f} 1/bohr")
    print(f"{name} <T>: {values[2]:.6f} hartree")
    print(f"{name} <r>: {values[3]:.6f} bohr")
print(f"potential energy -Z<1/r>: {-Z * inv:.6f} hartree")
print(f"<T> converted: {kin * hartree_eV:.4f} eV")
print(f"1/<1/r>: {1 / inv:.6f} bohr")
print(f"1/<1/r> converted: {bohr_pm / inv:.3f} pm")
print("Response of the 2s state to the charge")
print(f"dE/dZ: {slope_E:.6f} hartree per unit charge")
print(f"d<T>/dZ: {slope_kin:.6f} hartree per unit charge")
print(f"-Z d<1/r>/dZ: {state_part_potential:.6f} hartree per unit charge")
print(f"Finite step from Z = {Z:.1f} to Z = {Z + delta:.1f}")
print(f"true energy change: {true_change:.6f} hartree")
print(f"frozen-state change: {frozen_change:.6f} hartree")
print(f"remainder: {remainder:.6f} hartree")
print("Superpositions at Z = 3")
print(f"hybrid weights of 2s and 2p: {float(weight_s):.2f}, {float(weight_p):.2f}")
print(f"hybrid <1/r>: {float(hybrid_inverse):.6f} 1/bohr")
print(f"hybrid <T>: {float(hybrid_kinetic):.6f} hartree")
print(f"cross element <1s|1/r|2s>: {cross_inverse:.6f} 1/bohr")
print("Model nucleus of finite mass, Z = 3, n = 2")
print(f"nuclear mass M: {M:.0f} electron masses")
print(f"reduced mass: {reduced(M):.4f} electron masses")
print(f"total <T>: {kin_total:.6f} hartree")
print(f"nuclear part <p^2/(2M)>: {kin_nucleus:.6f} hartree")
print(f"-M dE/dM: {from_nuclear_mass:.6f} hartree")
print("done: every assertion held")
```

Output:

```
Tests over n = 1 to 4, all l, four pairs (Z, m)
number of states tested: 40
largest error of energy formula: 7.2e-14 hartree
largest error of <1/r> formula: 4.9e-14 1/bohr
largest error of <T> formula: 8.0e-14 hartree
largest mismatch, derivatives and means: 1.8e-12 a.u.
Worked example: nonrelativistic model of Li2+, fixed point nucleus
charge Z: 3, mass m: 1 electron mass, level n: 2
2s energy: -1.125000 hartree
2s <1/r>: 0.750000 1/bohr
2s <T>: 1.125000 hartree
2s <r>: 2.000000 bohr
2p energy: -1.125000 hartree
2p <1/r>: 0.750000 1/bohr
2p <T>: 1.125000 hartree
2p <r>: 1.666667 bohr
potential energy -Z<1/r>: -2.250000 hartree
<T> converted: 30.6128 eV
1/<1/r>: 1.333333 bohr
1/<1/r> converted: 70.557 pm
Response of the 2s state to the charge
dE/dZ: -0.750000 hartree per unit charge
d<T>/dZ: 0.750000 hartree per unit charge
-Z d<1/r>/dZ: -0.750000 hartree per unit charge
Finite step from Z = 3.0 to Z = 3.1
true energy change: -0.076250 hartree
frozen-state change: -0.075000 hartree
remainder: -0.001250 hartree
Superpositions at Z = 3
hybrid weights of 2s and 2p: 0.36, 0.64
hybrid <1/r>: 0.750000 1/bohr
hybrid <T>: 1.125000 hartree
cross element <1s|1/r|2s>: 0.628539 1/bohr
Model nucleus of finite mass, Z = 3, n = 2
nuclear mass M: 9 electron masses
reduced mass: 0.9000 electron masses
total <T>: 1.012500 hartree
nuclear part <p^2/(2M)>: 0.101250 hartree
-M dE/dM: 0.101250 hartree
done: every assertion held
```
